**Midgap decay in a two-band oxide when the gap is raised from 4 to 6 eV**

The program tests the midgap decay constant $\kappa=E_g/(2P)=\sqrt{mE_g/2}/\hbar$, where $E_g$ is the gap, $m$ the band-edge mass and $P=\hbar p/m_0$, with $p$ the interband momentum matrix element. It asserts the mass relation against finite differences of eigenvalues, and $\kappa$ against the zero of the determinant at imaginary wave number. It also asserts the transmission $1/\cosh^2\kappa d$ of a film of thickness $d$, and the ratios of $\kappa$, against a real-space chain of alternating site energies. The output shows $\kappa$ rising by 22.5 % at fixed mass and by 50 % at fixed $p$, which makes the transmissions of the two corrected 2 nm films differ by a factor of about 12. With diagonal $k^2$ terms the program asserts that the fixed-mass ratio is kept when both masses are held, while the printed fixed-$p$ ratio moves to 1.486 or 1.515. For a rigid scissor shift, a Brillouin-zone sum gives a decay rate between 6 and 8 nm that is asserted to lie within 4 % of the uncorrected $\kappa$.

## Verification by program

```python
# Result under test: in a symmetric two-band insulator the midgap decay constant is
#   kappa = gap/(2 P) = sqrt(mass*gap/2)/hbar,
# so a gap change 4 -> 6 eV multiplies kappa by sqrt(3/2) at fixed band-edge mass
# and by 3/2 at fixed interband momentum matrix element p.
# Symbols: P = hbar p/m0 (eV nm), E_P = 2 p^2/m0 (eV), H2M = hbar^2/(2 m0) (eV nm^2),
# masses in units of the free-electron mass m0, energies in eV from midgap, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18


def hamiltonian(k, gap, P, alpha=0.0, beta=0.0):
    """Two-band matrix; alpha, beta are diagonal k^2 terms in units of H2M."""
    return np.array([[gap / 2 + alpha * H2M * k**2, P * k],
                     [P * k, -gap / 2 + beta * H2M * k**2]])


def edge_masses(gap, P, alpha=0.0, beta=0.0, k=0.01):
    """Electron and hole masses from finite differences of the eigenvalues."""
    low, high = np.linalg.eigvalsh(hamiltonian(k, gap, P, alpha, beta))
    return H2M * k**2 / (high - gap / 2), H2M * k**2 / (-gap / 2 - low)


def decay_from_determinant(gap, P, alpha=0.0, beta=0.0):
    """Midgap decay constant: zero of det H at k = i*kappa."""
    def det(kappa):
        h = hamiltonian(1j * kappa, gap, P, alpha, beta)
        return (h[0, 0] * h[1, 1] - h[0, 1] * h[1, 0]).real
    return brentq(det, 0.0, 6.0, xtol=1e-13)


def transmission(gap, P, thickness, energy=0.0, drop=0.0, cell=0.01):
    """Chain of alternating site energies between wide-band leads of equal hopping."""
    n = 2 * int(round(thickness / cell))
    hop = P / cell
    site = np.arange(n)
    onsite = gap / 2 * (-1.0)**site + drop * (0.5 - (site + 0.5) / n)
    bands = np.zeros((3, n), dtype=complex)
    bands[0, 1:] = -hop
    bands[2, :-1] = -hop
    bands[1] = energy - onsite
    bands[1, 0] += 1j * hop
    bands[1, -1] += 1j * hop
    source = np.zeros(n, dtype=complex)
    source[-1] = 1.0
    green = solve_banded((1, 1), bands, source)[0]
    return 4 * hop**2 * abs(green)**2


def propagator_rate(gap, P, shift, x1, x2, cell=0.02, nk=4000):
    """Midgap propagator decay between x1 and x2 after a rigid scissor shift."""
    k = 2 * np.pi * np.arange(nk) / (nk * cell)
    off = P / cell * (1 - np.exp(-1j * k * cell))
    h = np.zeros((nk, 2, 2), dtype=complex)
    h[:, 0, 0], h[:, 1, 1] = gap / 2, -gap / 2
    h[:, 0, 1], h[:, 1, 0] = off, off.conj()
    w, v = np.linalg.eigh(h)
    w = w + np.sign(w) * shift / 2
    green_k = np.sum(abs(v[:, 0, :])**2 / (-w), axis=1)
    g1, g2 = [np.mean(green_k * np.cos(k * x)) for x in (x1, x2)]
    return np.log(abs(g1 / g2)) / (x2 - x1)


gap_old, gap_new, mass_old, film = 4.0, 6.0, 0.2, 2.0
P_old = np.sqrt(H2M * gap_old / mass_old)
P_refit = np.sqrt(H2M * gap_new / mass_old)
models = {"start": (gap_old, P_old), "fixed mass": (gap_new, P_refit),
          "fixed p": (gap_new, P_old)}

print(f"hbar^2/(2 m0) = {H2M:.6f} eV nm^2")
print(f"gaps: {gap_old:.1f} and {gap_new:.1f} eV; film thickness {film:.1f} nm")
kappa, trans, mass = {}, {}, {}
for name, (gap, P) in models.items():
    E_P = P**2 / H2M
    mass[name], hole = edge_masses(gap, P)
    assert abs(mass[name] / (gap / E_P) - 1) < 1e-4
    assert abs(hole / mass[name] - 1) < 1e-6
    kappa[name] = gap / (2 * P)
    assert abs(decay_from_determinant(gap, P) / kappa[name] - 1) < 1e-9
    from_mass = np.sqrt(mass[name] * gap / (4 * H2M))
    assert abs(from_mass / kappa[name] - 1) < 1e-4
    trans[name] = transmission(gap, P, film)
    # tolerance: finite cell length of the chain
    assert abs(trans[name] * np.cosh(kappa[name] * film)**2 - 1) < 2e-3
    print(f"{name}: P = {P:.4f} eV nm, E_P = {E_P:.2f} eV, mass = {mass[name]:.3f} m0")
    print(f"{name}: midgap kappa = {kappa[name]:.4f} 1/nm")
    print(f"{name}: exponent 2 kappa d = {2*kappa[name]*film:.3f}, T = {trans[name]:.3e}")

chain_kappa = {}
for name, (gap, P) in models.items():
    chain_kappa[name] = np.log(transmission(gap, P, 4.0) / transmission(gap, P, 6.0)) / 4
ratio_m = chain_kappa["fixed mass"] / chain_kappa["start"]
ratio_p = chain_kappa["fixed p"] / chain_kappa["start"]
assert abs(ratio_m - np.sqrt(gap_new / gap_old)) < 1e-3
assert abs(ratio_p - gap_new / gap_old) < 1e-3
inc_m = kappa["fixed mass"] - kappa["start"]
inc_p = kappa["fixed p"] - kappa["start"]
print(f"kappa ratio from chain: fixed mass {ratio_m:.4f}, fixed p {ratio_p:.4f}")
print(f"kappa increase: fixed mass {inc_m:.4f} 1/nm = {100*inc_m/kappa['start']:.2f} %")
print(f"kappa increase: fixed p {inc_p:.4f} 1/nm = {100*inc_p/kappa['start']:.2f} %")
print(f"ratio of the two increases = {inc_p/inc_m:.3f}")
print(f"p ratio needed at fixed mass = {P_refit/P_old:.4f}")
print(f"T(new)/T(start): fixed mass {trans['fixed mass']/trans['start']:.4f}, "
      f"fixed p {trans['fixed p']/trans['start']:.5f}")
print(f"T(fixed mass)/T(fixed p) = {trans['fixed mass']/trans['fixed p']:.2f}")

# Rigid scissor shift: control without shift, then local and distant decay rates.
shift = gap_new - gap_old
control = propagator_rate(gap_old, P_old, 0.0, 6.0, 8.0)
near = propagator_rate(gap_old, P_old, shift, 1.0, 3.0)
far = propagator_rate(gap_old, P_old, shift, 6.0, 8.0)
assert abs(control / kappa["start"] - 1) < 1e-3
assert kappa["start"] < far < near < kappa["fixed mass"]
assert far < 1.04 * kappa["start"]
print(f"propagator rate without shift, 6 to 8 nm = {control:.4f} 1/nm")
print(f"rigid scissor rate, 1 to 3 nm = {near:.4f} 1/nm")
print(f"rigid scissor rate, 6 to 8 nm = {far:.4f} 1/nm")

# Diagonal k^2 terms: free-electron term alone, then with a remote valence term.
for label, alpha, beta in (("free-electron term", 1.0, 1.0),
                           ("unequal masses", 1.0, 2.0)):
    ep_old = gap_old * (1 / mass_old - alpha)
    ep_refit = gap_new * (1 / mass_old - alpha)
    Pa, Pb = np.sqrt(H2M * ep_old), np.sqrt(H2M * ep_refit)
    me0, mh0 = edge_masses(gap_old, Pa, alpha, beta)
    mem, mhm = edge_masses(gap_new, Pb, alpha, beta)
    mep, mhp = edge_masses(gap_new, Pa, alpha, beta)
    assert abs(me0 / mass_old - 1) < 1e-4
    assert abs(mem / me0 - 1) < 1e-4 and abs(mhm / mh0 - 1) < 1e-3
    k0 = decay_from_determinant(gap_old, Pa, alpha, beta)
    km = decay_from_determinant(gap_new, Pb, alpha, beta)
    kp = decay_from_determinant(gap_new, Pa, alpha, beta)
    assert abs(km / k0 - np.sqrt(gap_new / gap_old)) < 1e-8
    print(f"{label}: alpha = {alpha:.0f}, beta = {beta:.0f}, E_P = {ep_old:.1f} eV at start")
    print(f"{label}: start electron {me0:.3f} m0, hole {mh0:.3f} m0, kappa {k0:.4f} 1/nm")
    print(f"{label}: fixed p electron {mep:.3f} m0, hole {mhp:.3f} m0")
    print(f"{label}: kappa ratio fixed masses {km/k0:.4f}, fixed p {kp/k0:.4f}")

# Electron away from midgap, with the midgap energy held in place.
energy = 1.0
off_mid = {}
for name, (gap, P) in models.items():
    off_mid[name] = np.sqrt((gap / 2)**2 - energy**2) / P
    numeric = np.log(transmission(gap, P, 4.0, energy)
                     / transmission(gap, P, 6.0, energy)) / 4
    assert abs(numeric / off_mid[name] - 1) < 1e-3
    print(f"{name}: kappa at {energy:.1f} eV above midgap = {off_mid[name]:.4f} 1/nm")
print(f"off-midgap kappa ratio: fixed mass {off_mid['fixed mass']/off_mid['start']:.4f}, "
      f"fixed p {off_mid['fixed p']/off_mid['start']:.4f}")

# Voltage drop, directional mass and temperature. The drop is centred on midgap, where
# its effect on T is small; the finite cell makes the printed T ratios too low by 0.002 to
# 0.003, and the continuum increases are 1.2, 0.7 and 1.0 %.
drop = 0.5
print(f"voltage drop {drop:.1f} V, field = {drop/film*10:.2f} MV/cm")
for name, (gap, P) in models.items():
    change = transmission(gap, P, film, drop=drop) / trans[name]
    assert abs(change - 1) < 0.1
    print(f"{name}: T with drop / T without = {change:.4f}")
heavy = decay_from_determinant(gap_old, np.sqrt(H2M * gap_old / (1.2 * mass_old)))
print(f"mass 20 % heavier: kappa rises by {100*(heavy/kappa['start']-1):.2f} %")
temperature = 400.0
kT = const.k * temperature / const.e
thermal = 1 - np.sqrt(1 - (2 * kT / gap_old)**2)
assert gap_old / (2 * kT) > 2 * kappa["start"] * film
print(f"temperature {temperature:.0f} K: kT = {kT:.4f} eV")
print(f"kappa falls by {100*thermal:.4f} % at kT from midgap, 4 eV gap")
print(f"thermionic exponent gap/(2kT): {gap_old/(2*kT):.1f} and {gap_new/(2*kT):.1f}")
print("verified")
```

Printed output:

```
hbar^2/(2 m0) = 0.038100 eV nm^2
gaps: 4.0 and 6.0 eV; film thickness 2.0 nm
start: P = 0.8729 eV nm, E_P = 20.00 eV, mass = 0.200 m0
start: midgap kappa = 2.2912 1/nm
start: exponent 2 kappa d = 9.165, T = 4.187e-04
fixed mass: P = 1.0691 eV nm, E_P = 30.00 eV, mass = 0.200 m0
fixed mass: midgap kappa = 2.8061 1/nm
fixed mass: exponent 2 kappa d = 11.224, T = 5.340e-05
fixed p: P = 0.8729 eV nm, E_P = 20.00 eV, mass = 0.300 m0
fixed p: midgap kappa = 3.4367 1/nm
fixed p: exponent 2 kappa d = 13.747, T = 4.287e-06
kappa ratio from chain: fixed mass 1.2247, fixed p 1.5000
kappa increase: fixed mass 0.5149 1/nm = 22.47 %
kappa increase: fixed p 1.1456 1/nm = 50.00 %
ratio of the two increases = 2.225
p ratio needed at fixed mass = 1.2247
T(new)/T(start): fixed mass 0.1275, fixed p 0.01024
T(fixed mass)/T(fixed p) = 12.46
propagator rate without shift, 6 to 8 nm = 2.2909 1/nm
rigid scissor rate, 1 to 3 nm = 2.4221 1/nm
rigid scissor rate, 6 to 8 nm = 2.3432 1/nm
free-electron term: alpha = 1, beta = 1, E_P = 16.0 eV at start
free-electron term: start electron 0.200 m0, hole 0.333 m0, kappa 2.5421 1/nm
free-electron term: fixed p electron 0.273 m0, hole 0.600 m0
free-electron term: kappa ratio fixed masses 1.2247, fixed p 1.4864
unequal masses: alpha = 1, beta = 2, E_P = 16.0 eV at start
unequal masses: start electron 0.200 m0, hole 0.500 m0, kappa 2.6862 1/nm
unequal masses: fixed p electron 0.273 m0, hole 1.500 m0
unequal masses: kappa ratio fixed masses 1.2247, fixed p 1.5151
start: kappa at 1.0 eV above midgap = 1.9842 1/nm
fixed mass: kappa at 1.0 eV above midgap = 2.6456 1/nm
fixed p: kappa at 1.0 eV above midgap = 3.2402 1/nm
off-midgap kappa ratio: fixed mass 1.3333, fixed p 1.6330
voltage drop 0.5 V, field = 2.50 MV/cm
start: T with drop / T without = 1.0088
fixed mass: T with drop / T without = 1.0050
fixed p: T with drop / T without = 1.0071
mass 20 % heavier: kappa rises by 9.54 %
temperature 400 K: kT = 0.0345 eV
kappa falls by 0.0149 % at kT from midgap, 4 eV gap
thermionic exponent gap/(2kT): 58.0 and 87.0
verified
```
